Layer spacing, cell area and packing density of Si(111) and Si(100)

PROBLEM

A model silicon crystal has the diamond structure: an fcc lattice with two atoms per lattice point, one at the lattice point and one displaced from it by t = (a/4)(1, 1, 1). The cubic lattice constant is an assumed parameter, a = 5.4 Å. The crystal is cut along (111) and along (100), and all atoms keep their bulk positions, so the faces are neither relaxed nor reconstructed. For each face find

(a) the spacing d of the lattice planes and the area A of the primitive surface cell;
(b) the spacings between successive atomic planes;
(c) the number σ of atoms per unit area in one atomic plane;
(d) the roughness ρ, defined as the inverse packing fraction of one atomic plane.

Conventions. The indices h, k, l refer to the cubic cell and have no common factor; S = h² + k² + l². An atomic plane is the set of atoms whose centres lie in one plane parallel to the face. The atoms are equal spheres of radius r, with nearest neighbours touching. The packing fraction counts the circular sections, each of area πr², of the spheres centred in the plane.

SOLUTION

Formulas

For fcc and bcc lattices

d = a/(Q√S), A = Ω/d,

where Ω is the volume of the primitive cell, a³/4 for fcc and a³/2 for bcc. The factor Q is

fcc: Q = 1 if h, k, l are all odd, otherwise Q = 2;
bcc: Q = 1 if h + k + l is even, otherwise Q = 2.

In the diamond structure the second atom lies higher than the first by s = Q(h + k + l)d/4, measured along the face normal. If s/d is not an integer, each atomic plane holds one atom per surface cell, and

σ = 1/A, ρ = A/(πr²) = 16Q√S/(3π).

Answers for the model crystal

Si(111)
d = 3.12 Å
A = 12.6 Å²
atomic plane spacings, alternating: 2.34 Å and 0.779 Å
σ = 7.92 × 10¹⁴ cm⁻²
ρ = 2.94

Si(100)
d = 2.70 Å
A = 14.6 Å²
atomic plane spacing, uniform: 1.35 Å
σ = 6.86 × 10¹⁴ cm⁻²
ρ = 3.40

Proof of the spacing rule

Every fcc lattice point is (a/2)(n₁, n₂, n₃) with integers nᵢ whose sum is even. Its height along the unit normal (h, k, l)/√S is

z = a m/(2√S), m = hn₁ + kn₂ + ln₃.

Sums and differences of lattice vectors are lattice vectors, so the values of m are the multiples of a smallest positive integer g. The plane spacing is therefore d = ag/(2√S), which means Q = 2/g.

Since h, k, l have no common factor, there are integers p, q, u with hp + kq + lu = 1. The choice (n₁, n₂, n₃) = 2(p, q, u) has an even sum and gives m = 2. Hence g divides 2 and is either 1 or 2.

If h, k, l are all odd, m has the parity of n₁ + n₂ + n₃, which is even. Then g = 2 and Q = 1.

If they are not all odd, they are not all even either, because they have no common factor. Two of them then differ in parity. Setting the corresponding two nᵢ to 1 and the third to 0 gives an even sum and an odd m. Then g = 1 and Q = 2.

For bcc the points are (a/2)(n₁, n₂, n₃) with the nᵢ all even or all odd. The value m = 2 occurs as before. Even nᵢ give even m; odd nᵢ give m the parity of h + k + l. So g = 2 if h + k + l is even, and g = 1 otherwise.

Proof of the area formula

Take two vectors that span the primitive cell of one lattice plane, and a third lattice vector that leads to the next plane. A lattice point in plane number j is brought into the starting plane by subtracting the third vector j times. The three vectors therefore generate the whole lattice and span a primitive cell. Its volume is base times height, Ω = Ad. For fcc this gives

A = (a³/4)(Q√S/a) = Qa²√S/4.

The two-atom basis

The height of the displacement t along the normal is

s = a(h + k + l)/(4√S) = Q(h + k + l)d/4.

The atomic planes lie at heights jd and jd + s, with j an integer. For (111), Q = 1 and s = 3d/4, so the spacings alternate between 3d/4 and d/4. For (100), Q = 2 and s = d/2, so the spacing is uniform.

In both cases s/d is not an integer. The two kinds of atom then occupy different planes, each with one atom per area A. For (110), by contrast, Q = 2 and s = d: both kinds share each plane, so σ = 2/A and ρ = A/(2πr²).

Sphere radius and roughness

Vectors between atoms of different kinds have components that are odd multiples of a/4, so the shortest has length √3a/4. Vectors between atoms of the same kind are fcc lattice vectors, the shortest of length a/√2, which is larger. Touching nearest neighbours therefore require

r = √3a/8, πr² = 3πa²/64.

Dividing A = Qa²√S/4 by this area gives ρ = 16Q√S/(3π). The lattice constant cancels.

Numerical evaluation

The sphere radius is r = √3 × 5.4 Å/8 = 1.17 Å, and πr² = 4.29 Å². The primitive cell has Ω = (5.4 Å)³/4 = 39.4 Å³.

Si(111), with S = 3 and Q = 1:
d = 5.4 Å/√3 = 3.12 Å
A = 39.4 Å³/(3.12 Å) = 12.6 Å²
3d/4 = 2.34 Å, d/4 = 0.779 Å
σ = 1/(12.6 Å²) = 7.92 × 10¹⁴ cm⁻²
ρ = 12.6 Å²/(4.29 Å²) = 2.94

Si(100), with S = 1 and Q = 2:
d = 5.4 Å/2 = 2.70 Å
A = 39.4 Å³/(2.70 Å) = 14.6 Å²
d/2 = 1.35 Å
σ = 1/(14.6 Å²) = 6.86 × 10¹⁴ cm⁻²
ρ = 14.6 Å²/(4.29 Å²) = 3.40

Check by the volume density

Each thickness d contains two atomic planes, so the number of atoms per unit volume is 2σ/d. The (111) values give 5.08 × 10²² cm⁻³ and the (100) values give 5.08 × 10²² cm⁻³. Both agree with eight atoms per cubic cell, 8/a³ = 5.08 × 10²² cm⁻³.

A single (111) atomic plane is more densely packed than a single (100) atomic plane: the ratio of their areal densities is 2/√3 = 1.15.